# When Thinning a GaN Buffer Heats the Channel: test program

```python
# RESULT UNDER TEST
# A film on a substrate, with an interface resistance between them, is heated by
# periodic long strips. The strip-mean temperature rise T obeys
#   dT/d(thickness) = integral(qz^2 - qx^2) dx / (film conductivity * line power)
# with vertical flux qz and lateral flux qx taken at the film underside.
# Thinning heats the strip when qx^2 wins; the optimum is where both are equal.
# Mode form: slope = sum weight*(1-g^2)*passed^2/kf, where
#   g = kf*k*(impedance below film), passed = flux fraction reaching the interface.
# SYMBOLS: kf, ks film and substrate conductivity; r_int interface resistance;
# depth substrate thickness; k lateral wavenumber; HALF half strip width.
# INTERNAL UNITS: um, uW, K. Then W/(m K) = uW/(um K), W/mm = 1000 uW/um,
# and 1 m2K/GW = 0.001 um2 K/uW.
import numpy as np
from scipy.linalg import solveh_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad
from scipy.interpolate import CubicSpline

KF, KS, DEPTH, PITCH, HALF = 130.0, 350.0, 100.0, 30.0, 0.25
R_GW, POWER_MM, BASE = 30.0, 5.0, 300.0
RI, POWER = R_GW * 1e-3, POWER_MM * 1e3
STACK = (KF, RI, KS, DEPTH)
EXP_FILM, EXP_SUB = 1.4, 1.3      # rough: conductivity ~ (T/300 K)^-exponent
MFP = 0.5                         # um, rough effective phonon mean free path
FINGER, REPEAT = 200.0, 800.0     # um, finger width and its repeat distance


def film_modes(t, k, w, kf, r_int, ks, depth):
    """Rise, slope in t, interface part and substrate part of the rise."""
    below = r_int + np.tanh(k * depth) / (ks * k)
    g = kf * k * below
    th = np.tanh(k * t)
    passed = 1 / np.cosh(np.minimum(k * t, 300)) / (1 + g * th)
    return (np.sum(w * (g + th) / (1 + g * th) / (kf * k)),
            np.sum(w * (1 - g**2) * passed**2) / kf,
            np.sum(w * r_int * passed**2),
            np.sum(w * (below - r_int) * passed**2))


def strip_modes(half, pitch, count, power=1.0, peak=False):
    k = 2 * np.pi * np.arange(count + 1) / pitch
    shape = np.sinc(k * half / np.pi)
    w = 2 * power / pitch * (shape if peak else shape**2)
    w[0] /= 2
    k[0] = 1e-8                   # numerical stand-in for the uniform mode
    return k, w


def optimum(k, w, stack, lo=1e-3, hi=60.0):
    return brentq(lambda t: film_modes(t, k, w, *stack)[1], lo, hi, rtol=1e-10)


def graded(length, n, stretch):
    return length * np.expm1(stretch * np.linspace(0, 1, n + 1)) / np.expm1(stretch)


def heat_grid(t, r_int=RI, refine=1, lateral=1.0, hot=False, guess=None):
    """Finite-volume solution on half a pitch; no Fourier modes used."""
    ns, nf = 16 * refine, 44 * refine
    xe = np.concatenate([np.linspace(0, HALF, ns + 1),
                         HALF + graded(PITCH / 2 - HALF, 60 * refine, 4.5)[1:]])
    dx = np.diff(xe)
    dz = np.concatenate([np.diff(graded(t, nf, 3.0)),
                         np.diff(graded(DEPTH, 40 * refine, 6.0))])
    nx, nz = len(dx), len(dz)
    flux = np.where(np.arange(nx) < ns, POWER / (2 * HALF), 0.0)
    rise = np.zeros((nz, nx)) if guess is None else guess
    for _ in range(80 if hot else 1):
        kap = np.full((nz, nx), KS)
        kap[:nf] = KF
        if hot:
            kap[:nf] *= ((BASE + rise[:nf]) / 300)**-EXP_FILM
            kap[nf:] *= ((BASE + rise[nf:]) / 300)**-EXP_SUB
        half = dz[:, None] / (2 * kap)
        res = half[:-1] + half[1:]
        res[nf - 1] += r_int
        gv = dx / res
        side = dx / (2 * kap)
        gl = dz[:, None] / (side[:, :-1] + side[:, 1:])
        gl[:nf] *= lateral
        diag = np.zeros((nz, nx))
        diag[:-1] += gv
        diag[1:] += gv
        diag[:, :-1] += gl
        diag[:, 1:] += gl
        diag[-1] += dx / half[-1]
        band = np.zeros((nx + 1, nz * nx))
        band[0] = diag.ravel()
        link = np.zeros((nz, nx))
        link[:, :-1] = -gl
        band[1] = link.ravel()
        band[nx, :-nx] = -gv.ravel()
        rhs = np.zeros((nz, nx))
        rhs[0] = flux * dx
        new = solveh_banded(band, rhs.ravel(), lower=True).reshape(nz, nx)
        change = np.max(np.abs(new - rise))
        rise = new
        if change < 1e-4:
            break
    assert not hot or change < 1e-4
    mean = np.sum((rise[0] + flux * half[0]) * flux * dx) / (POWER / 2)
    down = (rise[:-1] - rise[1:]) / res
    qi = down[nf - 1]
    loss = (np.sum(flux**2 * half[0] * dx)
            + np.sum(down[:nf - 1]**2 * res[:nf - 1] * dx)
            + np.sum(qi**2 * half[nf - 1] * dx)
            + np.sum(np.diff(rise[:nf], axis=1)**2 * gl[:nf]))
    under = rise[nf - 1] - qi * half[nf - 1]
    xc = (xe[1:] + xe[:-1]) / 2
    qx2 = np.sum(KF**2 * np.diff(under)**2 / np.diff(xc))
    return dict(mean=mean, film=loss / (POWER / 2), qz2=np.sum(qi**2 * dx),
                qx2=qx2, field=rise)


# Main example from the mode sum
k, w = strip_modes(HALF, PITCH, 20000, POWER)
t_opt = optimum(k, w, STACK)
T_opt = film_modes(t_opt, k, w, *STACK)[0]
k_half, w_half = k[:10001], w[:10001]
shift_t = optimum(k_half, w_half, STACK) - t_opt
shift_T = film_modes(t_opt, k_half, w_half, *STACK)[0] - T_opt
assert abs(shift_t) < 1e-4 and abs(shift_T) < 0.01

# Mode sum against the grid solution: rise and its film part
for t in (0.3, 1.0, 5.0):
    grid = heat_grid(t, refine=2)
    total, _, iface, sub = film_modes(t, k, w, *STACK)
    assert abs(grid["mean"] / total - 1) < 5e-3
    assert abs(grid["film"] / (total - iface - sub) - 1) < 0.01

# Flux integral against a finite-difference slope, both from the grid
t_test = 0.6
grid = heat_grid(t_test, refine=2)
ratio_thin = grid["qx2"] / grid["qz2"]
slope_flux = (grid["qz2"] - grid["qx2"]) / (KF * POWER / 2)
slope_fd = (heat_grid(1.03 * t_test, refine=2)["mean"]
            - heat_grid(0.97 * t_test, refine=2)["mean"]) / (0.06 * t_test)
assert slope_fd < 0 and abs(slope_flux / slope_fd - 1) < 0.03
fine = heat_grid(t_opt, refine=2)
ratio_opt = fine["qx2"] / fine["qz2"]
mesh_shift = fine["mean"] - heat_grid(t_opt)["mean"]
assert abs(ratio_opt - 1) < 0.02

# Optimum located by the grid alone, then with temperature-dependent conductivity
scan = np.geomspace(0.6, 6.0, 8)


def scan_minimum(values):
    curve = CubicSpline(np.log(scan), values)
    best = minimize_scalar(curve, bounds=(np.log(scan[0]), np.log(scan[-1])),
                           method="bounded")
    return np.exp(best.x), float(best.fun)


t_grid, _ = scan_minimum([heat_grid(t)["mean"] for t in scan])
assert abs(t_grid / t_opt - 1) < 0.03
hot_values, field = [], None
for t in scan:
    hot = heat_grid(t, hot=True, guess=field)
    field = hot["field"]
    hot_values.append(hot["mean"])
t_hot, T_hot = scan_minimum(hot_values)

# Causes removed one at a time
added = heat_grid(2.0, lateral=0.0)["mean"] - heat_grid(0.5, lateral=0.0)["mean"]
assert abs(added / (POWER * 1.5 / (2 * HALF * KF)) - 1) < 1e-6
no_r = [heat_grid(t, r_int=0.0)["mean"] for t in (0.5, 1.0, 2.0)]
assert no_r[0] < no_r[1] < no_r[2]

# At most one turning point, for random stacks and random source spectra
rng = np.random.default_rng(4)
interior, trials = 0, 200
for _ in range(trials):
    kr = np.concatenate([[1e-8], rng.uniform(0.05, 5, 12)])
    wr = rng.uniform(0.05, 1, 13)
    stack = (1.0, 10**rng.uniform(-2, 1), 10**rng.uniform(-0.5, 1),
             10**rng.uniform(0, 2))
    temps = [film_modes(t, kr, wr, *stack)[0] for t in np.geomspace(1e-3, 50, 150)]
    signs = np.sign(np.diff(temps))
    assert np.all(np.diff(signs) >= 0)
    interior += signs[0] < 0 < signs[-1]
assert 0 < interior < trials


# Narrow isolated strip: optimum = c * kf * r_int
def narrow_constant(r):
    def balance(c):
        def f(x):
            g = r + x
            return (1 - g * g) / (np.cosh(c * x) + g * np.sinh(c * x))**2
        return quad(f, 0, 5 / c, limit=300)[0] + quad(f, 5 / c, 40 / c, limit=300)[0]
    return brentq(balance, 0.05, 20)


ratio_k = KF / KS
c_cold, c_sub = narrow_constant(0.0), narrow_constant(ratio_k)
for c, stack in ((c_cold, (1.0, 1.0, 1.0, 0.0)),
                 (c_sub, (1.0, 1.0, 1 / ratio_k, 1e4))):
    kn, wn = strip_modes(0.01, 800.0, 12000)
    best = minimize_scalar(lambda t: film_modes(t, kn, wn, *stack)[0],
                           bounds=(0.1, 10), method="bounded",
                           options={"xatol": 1e-7})
    assert abs(best.x / c - 1) < 0.01

# Wide strip on an ideally cooled substrate: optimum = L^3/(16 half^2), L = 1
kw, ww = strip_modes(20.0, 120.0, 150000)
t_wide = optimum(kw, ww, (1.0, 1.0, 1.0, 0.0), 1e-5, 1e-2)
wide_ratio = t_wide / (1 / (16 * 20.0**2))
assert abs(wide_ratio - 1) < 0.01

# Gaussian source, rms width 1: an optimum needs L > sqrt(2)
kg = np.linspace(0, 8, 4001)
kg[0] = 1e-8
wg = np.exp(-kg**2)
wg[0] /= 2
thin = np.geomspace(1e-3, 5, 80)
for L, exists in ((1.35, False), (1.48, True)):
    start = film_modes(0.0, kg, wg, 1.0, L, 1.0, 0.0)[0]
    lowest = min(film_modes(t, kg, wg, 1.0, L, 1.0, 0.0)[0] for t in thin)
    assert (lowest < start) == exists

# Threshold interface resistance for a 1 um buffer; slope must fall with resistance
slopes = [film_modes(1.0, k, w, KF, r * 1e-3, KS, DEPTH)[1] for r in (1, 3, 10, 30, 60)]
assert np.all(np.diff(slopes) < 0)
r_limit = brentq(lambda r: film_modes(1.0, k, w, KF, r * 1e-3, KS, DEPTH)[1], 0.5, 60)
assert heat_grid(0.8, r_int=2e-3 * r_limit)["mean"] > heat_grid(1.0, r_int=2e-3 * r_limit)["mean"]
assert heat_grid(0.8, r_int=5e-4 * r_limit)["mean"] < heat_grid(1.0, r_int=5e-4 * r_limit)["mean"]
k_cross = brentq(lambda q: KF * q * (RI + np.tanh(q * DEPTH) / (KS * q)) - 1, 1e-6, 10)


# Neglected effects
def log_minimum(func):
    best = minimize_scalar(lambda u: func(np.exp(u)), bounds=(np.log(0.1), np.log(30)),
                           method="bounded", options={"xatol": 1e-6})
    return np.exp(best.x), best.fun


def thin_film_rise(t):
    return film_modes(t, k, w, KF / (1 + MFP / t), RI, KS, DEPTH)[0]


t_size, T_size = log_minimum(thin_film_rise)
kp, wp = strip_modes(HALF, PITCH, 20000, POWER, peak=True)
t_peak, T_peak = log_minimum(lambda t: film_modes(t, kp, wp, *STACK)[0])
ballistic = 4 / 3 * MFP * POWER / (2 * HALF * KF)
kx, wx = strip_modes(HALF, PITCH, 2500, POWER)
ky, wy = strip_modes(FINGER / 2, REPEAT, 150, FINGER)
k3, w3 = np.hypot(kx[:, None], ky).ravel(), (wx[:, None] * wy).ravel()
t_3d = optimum(k3, w3, STACK, 0.1, 30)
T_3d = film_modes(t_3d, k3, w3, *STACK)[0]

print(f"GaN, SiC conductivity: {KF:.0f}, {KS:.0f} W/(m K); ratio {ratio_k:.3f}")
print(f"interface resistance: {R_GW:.0f} m2K/GW; SiC depth {DEPTH:.0f} um")
print(f"strip width {2*HALF:.2f} um, pitch {PITCH:.0f} um, power {POWER_MM:.1f} W/mm, base {BASE:.0f} K")
print(f"length L = conductivity*resistance: {KF*RI:.2f} um")
print(f"crossover wavenumber {k_cross:.4f} 1/um, wavelength {2*np.pi/k_cross:.1f} um")
print(f"optimum GaN thickness: {t_opt:.3f} um = {1000*t_opt:.0f} nm")
print(f"mean rise at optimum: {T_opt:.2f} K; channel {BASE+T_opt:.1f} K")
print("thickness um | rise K | film K | interface K | substrate K | slope K/um")
for t in (0.25, 0.5, 1.0, 2.0, t_opt, 5.0, 10.0):
    total, slope, iface, sub = film_modes(t, k, w, *STACK)
    print(f"{t:7.3f} | {total:7.2f} | {total-iface-sub:6.2f} | {iface:6.2f} | {sub:6.2f} | {slope:8.3f}")
T_thin = film_modes(0.5, k, w, *STACK)[0]
print(f"extra rise at 0.5 um over optimum: {T_thin-T_opt:.2f} K")
print(f"grid, lateral/vertical squared flux at {t_test} um: {ratio_thin:.3f}; at optimum: {ratio_opt:.4f}")
print(f"grid, slope at {t_test} um: flux integral {slope_flux:.3f}, difference {slope_fd:.3f} K/um")
print(f"grid-only optimum: {t_grid:.3f} um")
print(f"no lateral flow in film, 0.5 to 2 um adds: {added:.2f} K")
print(f"no interface resistance, coarse-grid rise at 0.5, 1, 2 um: {no_r[0]:.2f}, {no_r[1]:.2f}, {no_r[2]:.2f} K")
print(f"threshold resistance for a 1 um buffer: {r_limit:.2f} m2K/GW")
for r in (3, 10, 30, 60):
    stack = (KF, r * 1e-3, KS, DEPTH)
    tr = optimum(k, w, stack)
    print(f"resistance {r:2d} m2K/GW: optimum {tr:.3f} um, rise {film_modes(tr, k, w, *stack)[0]:.2f} K")
print(f"narrow-strip constant c: ideal substrate {c_cold:.4f}, SiC {c_sub:.4f}")
print(f"isolated narrow strip on deep SiC: optimum {c_sub*KF*RI:.2f} um")
print(f"wide-strip optimum / formula (half width = 20 L): {wide_ratio:.4f}")
print(f"random stacks with interior optimum: {interior} of {trials}, never more than one")
print(f"halving mode count (10000 for 20000): {shift_t:.1e} um, {shift_T:.1e} K")
print(f"grid refinement by 2 shifts rise at optimum: {mesh_shift:.3f} K")
print(f"exponents of conductivity with temperature: GaN {EXP_FILM}, SiC {EXP_SUB}")
print(f"  with them: optimum {t_hot:.2f} um, rise {T_hot:.1f} K")
print(f"boundary scattering, conductivity cut equally in all directions, mean free path {MFP} um: optimum {t_size:.2f} um, rise {T_size:.1f} K")
print(f"quasi-ballistic extra rise, rough upper estimate: {ballistic:.1f} K")
print(f"finger {FINGER:.0f} um wide, repeat {REPEAT:.0f} um: optimum {t_3d:.2f} um, rise {T_3d:.1f} K")
print(f"peak instead of mean: optimum {t_peak:.3f} um, rise {T_peak:.2f} K")
print("success")
```

It prints:

```
GaN, SiC conductivity: 130, 350 W/(m K); ratio 0.371
interface resistance: 30 m2K/GW; SiC depth 100 um
strip width 0.50 um, pitch 30 um, power 5.0 W/mm, base 300 K
length L = conductivity*resistance: 3.90 um
crossover wavenumber 0.1612 1/um, wavelength 39.0 um
optimum GaN thickness: 2.389 um = 2389 nm
mean rise at optimum: 103.34 K; channel 403.3 K
thickness um | rise K | film K | interface K | substrate K | slope K/um
  0.250 |  127.22 |  38.17 |  34.41 |  54.65 |  -94.507
  0.500 |  113.94 |  37.52 |  23.47 |  52.95 |  -29.641
  1.000 |  106.37 |  39.50 |  15.61 |  51.25 |   -7.296
  2.000 |  103.46 |  43.64 |  10.17 |  49.65 |   -0.671
  2.389 |  103.34 |  44.94 |   9.11 |  49.28 |    0.000
  5.000 |  105.35 |  51.12 |   6.12 |  48.11 |    1.108
 10.000 |  111.46 |  58.66 |   5.13 |  47.68 |    1.268
extra rise at 0.5 um over optimum: 10.60 K
grid, lateral/vertical squared flux at 0.6 um: 4.902; at optimum: 1.0003
grid, slope at 0.6 um: flux integral -21.147, difference -21.159 K/um
grid-only optimum: 2.384 um
no lateral flow in film, 0.5 to 2 um adds: 115.38 K
no interface resistance, coarse-grid rise at 0.5, 1, 2 um: 79.97, 85.25, 90.77 K
threshold resistance for a 1 um buffer: 11.20 m2K/GW
resistance  3 m2K/GW: optimum 0.225 um, rise 84.41 K
resistance 10 m2K/GW: optimum 0.895 um, rise 94.13 K
resistance 30 m2K/GW: optimum 2.389 um, rise 103.34 K
resistance 60 m2K/GW: optimum 3.605 um, rise 110.60 K
narrow-strip constant c: ideal substrate 0.4568, SiC 0.7310
isolated narrow strip on deep SiC: optimum 2.85 um
wide-strip optimum / formula (half width = 20 L): 1.0008
random stacks with interior optimum: 149 of 200, never more than one
halving mode count (10000 for 20000): 0.0e+00 um, -8.4e-06 K
grid refinement by 2 shifts rise at optimum: -0.040 K
exponents of conductivity with temperature: GaN 1.4, SiC 1.3
  with them: optimum 1.82 um, rise 130.0 K
boundary scattering, conductivity cut equally in all directions, mean free path 0.5 um: optimum 4.44 um, rise 110.4 K
quasi-ballistic extra rise, rough upper estimate: 51.3 K
finger 200 um wide, repeat 800 um: optimum 2.55 um, rise 90.1 K
peak instead of mean: optimum 2.392 um, rise 105.71 K
success
```
